# How large is the Mott density for donors in GaAs?: a program that tests the result

```python
"""
Result under test: the Mott criterion n_c**(1/3) * a = 0.26 for donors in GaAs
(mass 0.067 m_e, relative permittivity 12.9) gives n_c near 1.7e16 cm^-3.
a    : donor Bohr radius          n_c : critical donor density
k    : inverse screening length   k_F : Fermi wave vector
c    : the number n**(1/3) * a    L   : decay length of a graded donor profile
The constant 0.26 is an empirical convention. The program compares it with
screening models and applies it to a graded epitaxial layer.
Donor units: length a, energy hbar^2/(m a^2), twice the donor binding energy.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

pi = np.pi
hbar, e, kB = sc.hbar, sc.e, sc.k
mass_ratio, eps_r, mott_constant = 0.067, 12.9, 0.26
m = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
nm, meV, per_cm3 = 1e-9, 1e-3 * e, 1e6


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# ---------- donor radius and binding energy ----------
a = 4 * pi * eps * hbar**2 / (m * e**2)
E_b = hbar**2 / (2 * m * a**2)
n_c = (mott_constant / a)**3

# radial Hamiltonian in nm and meV, solved without using a or E_b
h = 0.1
r = h * np.arange(1, 2501)
kinetic = hbar**2 / (2 * m) / nm**2 / meV
coulomb = e**2 / (4 * pi * eps) / nm / meV
w, v = eigh_tridiagonal(2 * kinetic / h**2 - coulomb / r,
                        np.full(r.size - 1, -kinetic / h**2),
                        select='i', select_range=(0, 0))
u2 = v[:, 0]**2
a_numeric = nm / np.sum(u2 / r)
assert close(-w[0] * meV, E_b, 1e-3)
assert close(a_numeric, a, 1e-3)
assert close((mott_constant / a_numeric)**3, n_c, 3e-3)
assert abs(n_c / per_cm3 - 1.7e16) < 0.05e16

# ---------- electron gas at any temperature ----------
nodes, weights = np.polynomial.legendre.leggauss(800)


def band_density(T):
    return 2 * (m * kB * T / (2 * pi * hbar**2))**1.5


def density(eta, T):
    """Electron density; eta is the chemical potential over kB T."""
    top = np.sqrt(max(eta, 0.0) + 40.0)
    s = 0.5 * top * (nodes + 1)
    integral = 0.5 * top * np.sum(weights * 2 * s**2 * expit(eta - s**2))
    return band_density(T) * 2 / np.sqrt(pi) * integral


def screening_length(n, T):
    eta = brentq(lambda x: np.log(density(x, T) / n), -50, 300)
    d = 0.01
    slope = (density(eta + d, T) - density(eta - d, T)) / (2 * d * kB * T)
    return np.sqrt(eps / (e**2 * slope))


def fermi_energy(n):
    return hbar**2 * (3 * pi**2 * n)**(2 / 3) / (2 * m)


E_F = fermi_energy(n_c)
k_cold = np.sqrt(4 * (3 * n_c / pi)**(1 / 3) / a)
assert close(1 / screening_length(n_c, 0.02 * E_F / kB), k_cold, 1e-3)

# ---------- binding in a screened potential, donor units ----------


def gas_numbers(c):
    kF = (3 * pi**2)**(1 / 3) * c
    return kF, 4 * kF / pi


def lindhard(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))


for x in (0.4, 1.7):
    kink = [x] if x < 1 else None
    direct = quad(lambda p: p * np.log(abs((p + x) / (p - x))), 0, 1,
                  points=kink, limit=200)[0] / (2 * x)
    assert close(lindhard(x), direct, 1e-6)

t = 0.5 * (nodes + 1)
q = t / (1 - t)
dq = 0.5 * weights / (1 - t)**2


def trial_potential(alpha, k2, response):
    form = (1 + (q / (2 * alpha))**2)**-2
    return -2 / pi * np.sum(dq * form * q**2 / (q**2 + k2 * response))


# momentum-space integral against the real-space closed form
for alpha, k in ((0.5, 1.0), (0.9, 0.6)):
    assert close(trial_potential(alpha, k**2, 1.0),
                 -4 * alpha**3 / (2 * alpha + k)**2, 1e-5)


def best_ratio(c, use_lindhard):
    kF, k2 = gas_numbers(c)
    response = lindhard(q / (2 * kF)) if use_lindhard else 1.0
    res = minimize_scalar(
        lambda al: trial_potential(al, k2, response) / (al**2 / 2),
        bounds=(0.05, 3), method='bounded', options={'xatol': 1e-7})
    return -res.fun


c_trial = 0.25 * (pi / 3)**(1 / 3)
c_trial_numeric = brentq(lambda c: best_ratio(c, False) - 1, 0.15, 1.0)
assert close(c_trial_numeric, c_trial, 1e-4)
c_lindhard = brentq(lambda c: best_ratio(c, True) - 1, 0.15, 1.0)
assert c_lindhard > c_trial


def outer_slope(k):
    """Slope far out of the zero-energy radial solution."""
    r0 = 1e-6
    sol = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-k * r) / r * y[0]],
                    (r0, 50), [r0 * (1 - r0), 1 - 2 * r0],
                    method='DOP853', rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


k_unbind = brentq(outer_slope, 1.0, 1.4, xtol=1e-8)
c_unbind = k_unbind**2 / (4 * (3 / pi)**(1 / 3))


def yukawa_energy(k, step=0.02, box=150.0):
    x = step * np.arange(1, int(round(box / step)))
    return eigh_tridiagonal(1 / step**2 - np.exp(-k * x) / x,
                            np.full(x.size - 1, -0.5 / step**2),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


assert yukawa_energy(0.95 * k_unbind) < 0 < yukawa_energy(1.05 * k_unbind)
weak = yukawa_energy(k_cold * a)
assert weak < 0 and close(weak, yukawa_energy(k_cold * a, 0.01), 0.02)
weak_binding = -weak * 2 * E_b

# ---------- exchange and the stiffness of the gas ----------


def mu_with_exchange(kF):
    # Fock self-energy at the Fermi surface, summed over occupied states
    s = quad(lambda y: y * np.log((1 + y) / (1 - y)), 0, 1, limit=200)[0]
    return kF**2 / 2 - kF * s / pi


kF_c, k2_c = gas_numbers(mott_constant)


def kF_of_density(n):
    return (3 * pi**2 * n)**(1 / 3)


n0 = mott_constant**3
dn = 1e-3 * n0
stiff = (mu_with_exchange(kF_of_density(n0 + dn))
         - mu_with_exchange(kF_of_density(n0 - dn))) / (2 * dn)
stiff_factor = 1 - 1 / (pi * kF_c)
assert close(stiff / (pi**2 / kF_c), stiff_factor, 1e-4)
low = minimize_scalar(lambda x: 4 * x / pi / (1 - 1 / (pi * x)),
                      bounds=(0.35, 3), method='bounded')
k_exchange_min = np.sqrt(low.fun)
assert close(k_exchange_min, 4 / pi, 1e-5)
assert k_exchange_min > k_unbind

# ---------- thermal ionization just below the critical density ----------
N_test = 1e16 * per_cm3


def ionized_fraction(T):
    b = E_b / (kB * T)

    def charge(eta):
        return np.log(density(eta, T) / N_test) + np.logaddexp(
            0, np.log(2) + eta + b)
    return density(brentq(charge, -50, 100), T) / N_test


ion_cold, ion_room = ionized_fraction(4.2), ionized_fraction(300.0)
for T, value in ((4.2, ion_cold), (300.0, ion_room)):
    K = band_density(T) / 2 * np.exp(-E_b / (kB * T)) / N_test
    assert close(value, 2 / (1 + np.sqrt(1 + 4 / K)), 0.01)

# ---------- graded epitaxial layer ----------
N0, L, thickness = 1e17 * per_cm3, 200 * nm, 1500 * nm
V_surface, background, compensation = 0.7, 1e14 * per_cm3, 0.3


def donors(z):
    return N0 * np.exp(-z / L)


def edge(n):
    return L * np.log(N0 / n)


z_c = edge(n_c)
n_trial, n_unbind = (c_trial / a)**3, (c_unbind / a)**3
z_trial, z_unbind = edge(n_trial), edge(n_unbind)
for n, z in ((n_c, z_c), (n_trial, z_trial), (n_unbind, z_unbind)):
    z_root = brentq(lambda x: donors(x * nm) / n - 1, 0, 1500) * nm
    assert close(z_root, z, 1e-8)
assert close(z_unbind - z_c, -3 * L * np.log(c_unbind / mott_constant), 1e-9)

# charge spill: curvature of the Fermi energy against the closed formula
d = 1 * nm
curvature = (fermi_energy(donors(z_c + d)) - 2 * fermi_energy(donors(z_c))
             + fermi_energy(donors(z_c - d))) / d**2
spill = 2 / 3 / (k_cold * L)**2
assert close(eps / e**2 * curvature / n_c, spill, 1e-3)


def depletion_voltage(z):
    W = thickness - z
    return e / eps * donors(z) * L * (W - L + L * np.exp(-W / L))


z_grid = np.linspace(z_c, thickness, 20001)
field = e / eps * cumulative_trapezoid(donors(z_grid), z_grid, initial=0)
V_needed = depletion_voltage(z_c)
assert close(np.trapezoid(field, z_grid) if hasattr(np, 'trapezoid')
             else np.trapz(field, z_grid), V_needed, 1e-5)
z_dep = brentq(lambda x: depletion_voltage(x * nm) - V_surface, 0, 1499) * nm
assert z_dep > z_c
V_background = e * background * (thickness - z_dep)**2 / (2 * eps)
N_comp = n_c / (1 - compensation)
spacing = n_c**(-1 / 3)


def show(label, value, unit='', form='.3f'):
    print(f'{label}: {value:{form}} {unit}'.rstrip())


show('Electron mass ratio', mass_ratio)
show('Relative permittivity', eps_r, '', '.1f')
show('Mott constant (empirical)', mott_constant, '', '.2f')
show('Donor Bohr radius a', a / nm, 'nm', '.2f')
show('Donor binding energy', E_b / meV, 'meV', '.2f')
show('Critical density n_c', n_c / per_cm3, 'cm^-3', '.2e')
show('n_c in SI', n_c, 'm^-3', '.2e')
show('n_c factor for 1% more mass', 1.01**3, '', '.3f')
show('Mean donor spacing at n_c', spacing / nm, 'nm', '.1f')
show('Fermi energy at n_c', E_F / meV, 'meV', '.2f')
show('Fermi temperature at n_c', E_F / kB, 'K', '.1f')
show('Screening length, T=0', 1 / k_cold / nm, 'nm', '.2f')
show('Screening length, 4.2 K', screening_length(n_c, 4.2) / nm, 'nm', '.2f')
show('Screening length, 300 K', screening_length(n_c, 300) / nm, 'nm', '.1f')
show('k a at n_c', k_cold * a)
show('Constant, 1s trial', c_trial, '', '.4f')
show('Density, 1s trial', n_trial / per_cm3, 'cm^-3', '.2e')
show('k a at true unbinding', k_unbind, '', '.4f')
show('Constant, true unbinding', c_unbind, '', '.4f')
show('Density, true unbinding', n_unbind / per_cm3, 'cm^-3', '.2e')
show('Screened binding left at n_c', weak_binding / meV, 'meV', '.2f')
show('Constant, 1s trial + Lindhard', c_lindhard, '', '.3f')
show('Density, 1s trial + Lindhard', (c_lindhard / a)**3 / per_cm3,
     'cm^-3', '.2e')
show('k_F a at n_c', kF_c)
show('Exchange factor on dmu/dn', stiff_factor)
show('Exchange factor on k^2', 1 / stiff_factor, '', '.2f')
show('Least k a with exchange', k_exchange_min)
show('Thermal energy at 300 K', kB * 300 / meV, 'meV', '.1f')
show('Donor density for ionization', N_test / per_cm3, 'cm^-3', '.1e')
show('Ionized fraction, 4.2 K', ion_cold, '', '.1e')
show('Ionized fraction, 300 K', ion_room, '', '.2f')
show('Plateau donor density N0', N0 / per_cm3, 'cm^-3', '.1e')
show('Decay length L', L / nm, 'nm', '.0f')
show('Graded thickness', thickness / nm, 'nm', '.0f')
show('Metallic edge, constant 0.26', z_c / nm, 'nm', '.0f')
show('Metallic edge, 1s trial', z_trial / nm, 'nm', '.0f')
show('Metallic edge, true unbinding', z_unbind / nm, 'nm', '.0f')
show('Density drop over one spacing', 100 * (1 - np.exp(-spacing / L)),
     '%', '.0f')
show('Charge spill at edge', 100 * spill, '%', '.2f')
show('Surface band bending', V_surface, 'V', '.1f')
show('Voltage to deplete to edge', V_needed, 'V', '.1f')
show('Depletion reaches down to z', z_dep / nm, 'nm', '.0f')
show('Depleted width', (thickness - z_dep) / nm, 'nm', '.0f')
show('Donor density at that z', donors(z_dep) / per_cm3, 'cm^-3', '.1e')
show('Residual background', background / per_cm3, 'cm^-3', '.1e')
show('Voltage from background', V_background, 'V', '.2f')
show('Acceptor to donor ratio', compensation, '', '.1f')
show('Donors needed, compensated', N_comp / per_cm3, 'cm^-3', '.2e')
show('Metallic edge, compensated', edge(N_comp) / nm, 'nm', '.0f')
print('ALL CHECKS PASSED')
```

Printed output:

```
Electron mass ratio: 0.067
Relative permittivity: 12.9
Mott constant (empirical): 0.26
Donor Bohr radius a: 10.19 nm
Donor binding energy: 5.48 meV
Critical density n_c: 1.66e+16 cm^-3
n_c in SI: 1.66e+22 m^-3
n_c factor for 1% more mass: 1.030
Mean donor spacing at n_c: 39.2 nm
Fermi energy at n_c: 3.54 meV
Fermi temperature at n_c: 41.1 K
Screening length, T=0: 10.07 nm
Screening length, 4.2 K: 10.11 nm
Screening length, 300 K: 33.5 nm
k a at n_c: 1.012
Constant, 1s trial: 0.2539
Density, 1s trial: 1.55e+16 cm^-3
k a at true unbinding: 1.1906
Constant, true unbinding: 0.3599
Density, true unbinding: 4.41e+16 cm^-3
Screened binding left at n_c: 0.10 meV
Constant, 1s trial + Lindhard: 0.293
Density, 1s trial + Lindhard: 2.37e+16 cm^-3
k_F a at n_c: 0.804
Exchange factor on dmu/dn: 0.604
Exchange factor on k^2: 1.65
Least k a with exchange: 1.273
Thermal energy at 300 K: 25.9 meV
Donor density for ionization: 1.0e+16 cm^-3
Ionized fraction, 4.2 K: 9.8e-05
Ionized fraction, 300 K: 0.95
Plateau donor density N0: 1.0e+17 cm^-3
Decay length L: 200 nm
Graded thickness: 1500 nm
Metallic edge, constant 0.26: 359 nm
Metallic edge, 1s trial: 373 nm
Metallic edge, true unbinding: 164 nm
Density drop over one spacing: 18 %
Charge spill at edge: 0.17 %
Surface band bending: 0.7 V
Voltage to deplete to edge: 4.4 V
Depletion reaches down to z: 652 nm
Depleted width: 848 nm
Donor density at that z: 3.8e+15 cm^-3
Residual background: 1.0e+14 cm^-3
Voltage from background: 0.05 V
Acceptor to donor ratio: 0.3
Donors needed, compensated: 2.37e+16 cm^-3
Metallic edge, compensated: 288 nm
ALL CHECKS PASSED
```
